\section*{Comments on the permittivity of mixed and phase-separated oxide films}

\paragraph{The result under comment.}
Let $k$ be the static relative permittivity, $\alpha$ the polarisability per formula unit as a volume (Gaussian convention), and $V_m$ the volume per formula unit. A film mixed on the atomic scale, with additive polarisabilities, has
\begin{equation}
k=\frac{1+2y}{1-y},\qquad y=\frac{4\pi\alpha}{3V_m},\qquad 0\le y<1 .
\label{eq:cm}
\end{equation}
A film separated into phases with scalar permittivities $k_1<k_2$ and volume fractions $f_1+f_2=1$ lies between the Wiener bounds, which are the series and parallel averages. If it is isotropic, it also lies between
\begin{equation}
k_-=k_1+\frac{f_2}{\frac{1}{k_2-k_1}+\frac{f_1}{3k_1}},\qquad
k_+=k_2+\frac{f_1}{\frac{1}{k_1-k_2}+\frac{f_2}{3k_2}} .
\label{eq:hs}
\end{equation}
The assumption examined here is the word ``isotropic''. The film is (HfO$_2$)$_x$(Al$_2$O$_3$)$_{1-x}$, with alumina as phase 1, hafnia as phase 2, and the film normal along $z$.

\paragraph{On ``additive polarisabilities''.}
Equation (\ref{eq:cm}) supposes that each unit feels the Lorentz field $E+P/(3\varepsilon_0)$. Then $P=(4\pi\varepsilon_0\alpha/V_m)[E+P/(3\varepsilon_0)]$. With $P=\varepsilon_0(k-1)E$ this becomes $(k-1)/(k+2)=y$, which is (\ref{eq:cm}). For the aluminate, $\alpha=x\alpha_{\rm H}+(1-x)\alpha_{\rm A}$. If the volumes add as well, $V_m=xV_{\rm H}+(1-x)V_{\rm A}$, and therefore
\begin{equation}
y=f_1y_1+f_2y_2,\qquad f_2=\frac{xV_{\rm H}}{xV_{\rm H}+(1-x)V_{\rm A}} .
\label{eq:fraction}
\end{equation}
The polarisabilities are averaged by number of units, whereas $y$ is averaged by volume.

\paragraph{On the choice of units.}
The split into formula units requires balanced formal charges. Here the condition is $4[\mathrm{Hf}]+3[\mathrm{Al}]=2[\mathrm{O}]$. The silicate (HfO$_2$)$_x$(SiO$_2$)$_{1-x}$ satisfies $4[\mathrm{Hf}]+4[\mathrm{Si}]=2[\mathrm{O}]$. A silicon oxynitride with $4[\mathrm{Si}]=2[\mathrm{O}]+3[\mathrm{N}]$ can be counted as $[\mathrm{O}]/2$ units of SiO$_2$ and $[\mathrm{N}]/4$ units of Si$_3$N$_4$. These contain $[\mathrm{O}]/2+3[\mathrm{N}]/4$ silicon atoms, which is the number the balance demands.

\paragraph{On ``isotropic'': the number that carries it.}
Describe the separated film by a periodic cell, and let $\chi$ be 1 in phase 2 and 0 in phase 1. Its Fourier coefficients are $\chi_{\mathbf q}$, and angle brackets denote the cell average. Since $\chi^2=\chi$, Parseval's theorem gives
\begin{equation}
\sum_{\mathbf q\ne0}|\chi_{\mathbf q}|^2=\langle\chi^2\rangle-\langle\chi\rangle^2=f_1f_2 .
\label{eq:parseval}
\end{equation}
Define the share of this sum that belongs to the direction $z$:
\begin{equation}
L_z=\frac{1}{f_1f_2}\sum_{\mathbf q\ne0}|\chi_{\mathbf q}|^2\,\frac{q_z^2}{q^2} .
\label{eq:L}
\end{equation}
With the same definition for $x$ and $y$, $L_x+L_y+L_z=1$. Plane layers normal to $z$ have all their wave vectors along $z$, so $L_z=1$. Columns along $z$ have $q_z=0$, so $L_z=0$. A geometry whose spectrum treats the three axes alike has $L_z=1/3$. The next two comments show that this is the origin of the 3 in (\ref{eq:hs}).

\paragraph{On the lower bound: the missing steps.}
Let the mean field be $E_0$ along $z$ and define $k_z$ by $\langle kE_z\rangle=k_zE_0$. Among the fields $\mathbf E=E_0\hat{\mathbf z}-\nabla\phi$ with periodic $\phi$, the electrostatic one minimises $\langle kE^2\rangle$, since the condition for the minimum is $\nabla\cdot(k\mathbf E)=0$. An integration by parts shows that the minimum is $k_zE_0^2$.

Write $k=k_1+\Delta\chi$ with $\Delta=k_2-k_1>0$. For any constant $p$, the inequality $(\Delta\mathbf E-p\hat{\mathbf z})^2\ge0$ gives
\begin{equation}
\Delta E^2\ge 2pE_z-\frac{p^2}{\Delta} .
\label{eq:square}
\end{equation}
Apply it inside phase 2, average, and minimise over $\phi$. The varying part of the field is a gradient, so its coefficients are $\hat{\mathbf q}a_{\mathbf q}$ with $\hat{\mathbf q}=\mathbf q/q$. Each wave vector contributes
\begin{equation}
k_1|a_{\mathbf q}|^2+2p\,\mathrm{Re}(\chi_{\mathbf q}^{*}\hat q_za_{\mathbf q})
\ \ge\ -\frac{p^2}{k_1}|\chi_{\mathbf q}|^2\hat q_z^2 ,
\label{eq:mode}
\end{equation}
with equality at $a_{\mathbf q}=-p\chi_{\mathbf q}\hat q_z/k_1$. The sum over wave vectors is where $L_z$ enters:
\begin{equation}
k_zE_0^2\ge k_1E_0^2+2pf_2E_0-p^2f_2\left(\frac1\Delta+\frac{L_zf_1}{k_1}\right).
\label{eq:quadratic}
\end{equation}
The right side is largest at $p=E_0/(1/\Delta+L_zf_1/k_1)$, which gives
\begin{equation}
k_z\ge g(L_z),\qquad g(L)=k_1+\frac{f_2}{\frac1\Delta+\frac{Lf_1}{k_1}} .
\label{eq:g}
\end{equation}
Up to this point nothing has been said about isotropy. Setting $L_z=1/3$ turns $g$ into $k_-$.

\paragraph{On ``and its interchange''.}
For the upper bound write $k=k_2-\Delta(1-\chi)$ and use (\ref{eq:square}) inside phase 1, with its sign reversed. Because $1-\chi$ and $\chi$ have the same $|\chi_{\mathbf q}|^2$ for $\mathbf q\ne0$, the same $L_z$ appears:
\begin{equation}
k_zE_0^2\le k_2E_0^2-2pf_1E_0+p^2f_1\left(\frac1\Delta-\frac{L_zf_2}{k_2}\right).
\label{eq:quadratic2}
\end{equation}
The last bracket is positive since $L_zf_2\Delta<k_2$. Minimising over $p$ gives
\begin{equation}
k_z\le h(L_z),\qquad h(L)=k_2-\frac{f_1}{\frac1\Delta-\frac{Lf_2}{k_2}} .
\label{eq:h}
\end{equation}
This is $g$ with the labels 1 and 2 exchanged, and $h(1/3)=k_+$.

\paragraph{On how much isotropy is needed.}
It is enough that the measured permittivity is the same along the three axes; the grains need not look alike from every side. Suppose $k_x=k_y=k_z=k$. Then $k\ge g(L_i)$ and $k\le h(L_i)$ for each axis $i$. Both functions decrease with $L$. The three $L_i$ sum to 1, so the smallest is at most $1/3$ and the largest is at least $1/3$. Hence $k\ge g(1/3)=k_-$ and $k\le h(1/3)=k_+$.

\paragraph{On dropping the word: the first correction.}
Put $L_z=1/3+\eta$. Differentiating (\ref{eq:g}) and (\ref{eq:h}) at $L=1/3$ gives the shifts of the two bounds to first order in $\eta$:
\begin{equation}
\delta k_-=-\eta\,\frac{f_1}{f_2k_1}(k_--k_1)^2,\qquad
\delta k_+=-\eta\,\frac{f_2}{f_1k_2}(k_2-k_+)^2 .
\label{eq:first}
\end{equation}
Both bounds for $k_z$ move down if the structure is flattened ($\eta>0$) and up if it is columnar ($\eta<0$). The corresponding $\eta$ for the three axes sum to zero, so to this order the shifts of each bound, summed over the axes, cancel.

For weak contrast, $L_z$ fixes the permittivity itself to second order in $\Delta$. Expanding $g$ and $h$ in $\Delta$ at fixed $k_1$, $f_2$ and $L_z$ gives the same terms up to second order, so $k_z$ is squeezed between them:
\begin{equation}
k_z=k_1+f_2\Delta-L_z\frac{f_1f_2\Delta^2}{k_1}+O(\Delta^3).
\label{eq:weak}
\end{equation}
The leading anisotropic correction to $k_z$ is therefore $-\eta f_1f_2\Delta^2/k_1$. It is of second order in the contrast.

\paragraph{On turning a grain shape into $\eta$.}
Suppose the correlations of $\chi$ depend on position through $x^2+y^2+z^2/s^2$, so that $s$ is the ratio of vertical to lateral correlation length. The spectrum then depends on $q_x^2+q_y^2+s^2q_z^2$. In a cell much larger than the correlation lengths the sum (\ref{eq:L}) becomes an integral. With the stretched vector $(q_x,q_y,sq_z)$, whose directions are equally weighted, and $\mu$ the cosine of its angle to $z$,
\begin{equation}
L_z=\int_0^1\frac{\mu^2\,d\mu}{\mu^2+s^2(1-\mu^2)}
=\frac{1}{1-s^2}\left[1-\frac{s\arccos s}{\sqrt{1-s^2}}\right],\qquad 0<s<1 .
\label{eq:spheroid}
\end{equation}
For slight flattening, $s=1-\epsilon$, the integrand is $\mu^2+2\epsilon\mu^2(1-\mu^2)$ to first order, and
\begin{equation}
\eta=2\epsilon\left(\frac13-\frac15\right)=\frac{4\epsilon}{15} .
\label{eq:eta}
\end{equation}

\paragraph{On the size in hafnia--alumina.}
Take a model film with assumed scalar permittivities $k_1=9$ for alumina and $k_2=20$ for hafnia, and assumed volumes per formula unit $V_{\rm A}=50$ and $V_{\rm H}=40$ cubic \aa ngstr\"om. Let the assumed flattening be $\epsilon=0.2$. Equation (\ref{eq:eta}) gives $\eta=0.0533$. The table lists the Wiener bounds $k_{\rm ser}$ and $k_{\rm par}$, the isotropic bounds, and the first corrections (\ref{eq:first}).

\begin{center}
\begin{tabular}{cccccccc}
$x$ & $f_2$ & $k_{\rm ser}$ & $k_-$ & $k_+$ & $k_{\rm par}$ & $\delta k_-$ & $\delta k_+$\\ \hline
0.25 & 0.211 & 10.2 & 10.8 & 11.0 & 11.3 & $-0.0682$ & $-0.0580$\\
0.5 & 0.444 & 11.9 & 13.0 & 13.3 & 13.9 & $-0.118$ & $-0.0944$\\
0.75 & 0.706 & 14.7 & 15.9 & 16.3 & 16.8 & $-0.119$ & $-0.0884$
\end{tabular}
\end{center}

At $x=0.5$ the isotropic interval has the width $k_+-k_-=0.360$. The first correction to the lower bound is 0.327 of this width in magnitude. With $L_z$ from (\ref{eq:spheroid}) and no expansion, the lower bound shifts by $-0.130$ instead of $-0.118$.

\paragraph{On using the first correction for a laminate.}
For plane layers $\eta=2/3$. At $x=0.5$ the linear formula would then put the lower bound at 11.5, whereas (\ref{eq:g}) at $L_z=1$ gives 11.9. The linear value is too low because $g$ is convex in $L$, so its tangent lies beneath it. At $L_z=1$ the functions $g$ and $h$ coincide, and the permittivity of the laminate is fixed:
\begin{equation}
g(1)=h(1)=\frac{k_1k_2}{f_1k_2+f_2k_1}=k_{\rm ser} .
\label{eq:series}
\end{equation}
In this model the laminate lies 1.07 below the isotropic lower bound.

\paragraph{On when a film must leave the isotropic interval.}
The bounds $g$ and $h$ belong to one family. For $b\ge0$ let
\begin{equation}
M(b)=\left[\frac{f_1}{k_1+b}+\frac{f_2}{k_2+b}\right]^{-1}-b,\qquad
\frac{dM}{db}=\frac{f_1f_2\Delta^2}{(k_1+b+f_1\Delta)^2}>0 .
\label{eq:family}
\end{equation}
Direct substitution gives, for $0<L\le1$,
\begin{equation}
g(L)=M\!\left(k_1\frac{1-L}{L}\right),\qquad
h(L)=M\!\left(k_2\frac{1-L}{L}\right).
\label{eq:gh}
\end{equation}
In particular $k_-=M(2k_1)$ and $k_+=M(2k_2)$. Comparing arguments, $h(L_z)<k_-$ holds when $k_2(1-L_z)/L_z<2k_1$, that is, when
\begin{equation}
L_z>\frac{k_2}{k_2+2k_1} .
\label{eq:threshold}
\end{equation}
Such a film has $k_z<k_-$ whatever the rest of its geometry. Likewise, $L_z<k_1/(k_1+2k_2)$ forces $k_z>k_+$. The volume fraction has dropped out of both conditions.

For the model film the two thresholds are $L_z=0.526$ and $L_z=0.184$. With the correlations of (\ref{eq:spheroid}), the first is reached at $s=0.502$. Since $L_z$ grows as $s$ falls, any smaller ratio of vertical to lateral correlation length puts $k_z$ below the isotropic interval, at every composition with $0<x<1$.

\paragraph{On confusing flat grains with atomic mixing.}
Equation (\ref{eq:cm}) belongs to the same family. Since $(k-1)/(k+2)=1-3/(k+2)$, the volume average (\ref{eq:fraction}) of $y$ says that $1/(k+2)$ is averaged by volume, so the atomically mixed film has $k=M(2)$. For $k_1>1$,
\begin{equation}
k_{\rm ser}=M(0)<M(2)<M(2k_1)=k_- .
\label{eq:order}
\end{equation}
The homogeneous film thus lies below the isotropic bounds of the separated film made from the same end members. There is no contradiction, because the bounds presuppose two phases, each with its own permittivity.

At $x=0.5$ the model gives $M(2)=12.1$, compared with $k_-=13.0$. A separated film can show this same $k_z$ if it is flat enough. By (\ref{eq:gh}), its $L_z$ must then satisfy
\begin{equation}
\frac{k_1}{k_1+2}\le L_z\le\frac{k_2}{k_2+2},
\label{eq:alias}
\end{equation}
here from 0.818 to 0.909. A value of $k_z$ below $k_-$ therefore does not by itself prove atomic mixing.

\paragraph{On crystalline alumina layers.}
Corundum has a compiled static permittivity of 11.614 parallel to its $c$ axis (Stokey 2021, temperature not stated). A scalar $k_1$ cannot be read from this one component, but the two extreme geometries do not need one. Let the $c$ axis lie along $z$, and let $z$ also be a principal axis of the hafnia, with the assumed component 20. In layers $D_z$ is uniform, and in columns $E_z$ is uniform, so both cases involve just the $zz$ components. With $k_1$ and $k_2$ now denoting these components,
\begin{equation}
k_{\rm par}-k_{\rm ser}=\frac{f_1f_2(k_2-k_1)^2}{f_1k_2+f_2k_1} .
\label{eq:span}
\end{equation}
At the assumed hafnia fraction $f_2=0.5$ the columns give 15.8 and the layers 14.7. The difference, 1.11, is the range of $k_z$ that geometry alone controls in this oriented model film.